# Charge flux and the infrared intensity of a carbon-bound carbonyl

## A weakly bound carbonyl

Let one electron sit in a metal d orbital, with an empty CO π* orbital higher by an energy $\Delta$ at a distance $R$. A coupling $-t$ with $t\ll\Delta$ mixes the two. First-order perturbation theory gives π* the amplitude $t/\Delta$, so its population is

$$n\simeq \frac{t^2}{\Delta^2}.$$

Stretching CO weakens its π antibonding interaction and lowers π*. Write $r$ for the CO length and $g=-d\Delta/dr>0$. If $t$ is held fixed,

$$\frac{dn}{dr}=-\frac{2t^2}{\Delta^3}\frac{d\Delta}{dr}=\frac{2gt^2}{\Delta^3}.$$

The electron moves toward CO as the bond lengthens and back as it shortens. The population may be small, but its oscillation acts over the whole distance $R$ and adds $-eR\,dn/dr$ to the dipole derivative. This is the charge flux. Infrared intensity depends on the square of the dipole derivative, not on the static dipole, so a modest back-donated charge can have a large effect.

The rest of this appendix removes the restriction to weak coupling, lets the coupling change during the vibration, and compares the result with free CO.

## From dipole derivative to intensity

The $z$ axis runs from the metal through carbon to oxygen, and a positive dipole points from negative to positive charge. Let $q$ be the change in $r$, $p=d\mu/dr$, and $m=m_Cm_O/(m_C+m_O)$ the CO reduced mass. In the local stretch used here, the metal and the CO centre of mass are at rest, so the kinetic energy is $m\dot q^2/2$.

A field component $E_z$ exerts the generalized force $pE_z$ on $q$. With damping $\gamma$ and time dependence $e^{-i\omega\tau}$, where $\tau$ is time, the polarizability is

$$\alpha(\omega)=\frac{p^2}{m}\frac{1}{\omega_0^2-\omega^2-i\gamma\omega}.$$

The mean absorbed power is $\tfrac12\omega\,\mathrm{Im}\,\alpha\,|E_z|^2$. Random orientation replaces $|E_z|^2$ by $E_0^2/3$, and the incident flux is $\epsilon_0cE_0^2/2$. Their ratio is the cross-section

$$\sigma=\frac{\omega\,\mathrm{Im}\,\alpha}{3\epsilon_0c}.$$

Its integral requires

$$J=\int_0^\infty\frac{\gamma\omega^2\,d\omega}{(\omega_0^2-\omega^2)^2+\gamma^2\omega^2}
=\int_0^\infty\frac{\gamma\,d\omega}{u^2+\gamma^2},\qquad u=\omega-\frac{\omega_0^2}{\omega}.$$

The substitution $\omega\to\omega_0^2/\omega$ changes $u$ to $-u$ and gives the same integral with an extra factor $\omega_0^2/\omega^2$. Adding the two forms and using $du=(1+\omega_0^2/\omega^2)d\omega$ gives

$$2J=\int_{-\infty}^{\infty}\frac{\gamma\,du}{u^2+\gamma^2}=\pi,\qquad J=\frac{\pi}{2}.$$

Thus $\int\sigma\,d\omega=\pi p^2/(6\epsilon_0cm)$. Dividing by $2\pi c$ converts the integral to wavenumber, and multiplying by Avogadro's constant gives the molar intensity

$$\boxed{A=\frac{N_A}{12\epsilon_0c^2}\frac{p^2}{m}}.$$

This is the natural-logarithm convention. A quantum harmonic oscillator with a linear dipole has the same linear response, because its mean coordinate obeys the same equation of motion. For implementation, $A=974.9\,p^2/m$ in km/mol when $p$ is in units of $e$ and $m$ is in u.

## The two-state electronic problem

For each electron, take orthogonal states $|d\rangle$ and $|\pi^*\rangle$ with

$$H(r)=\begin{pmatrix}0&-t(r)\\-t(r)&\Delta(r)\end{pmatrix}.$$

There are two perpendicular d/π* pairs, each holding two electrons, so $N=4$ electrons respond independently. Orbital overlap and the dipole matrix element between the two basis states are neglected.

The eigenvalue equation is $E(E-\Delta)-t^2=0$. Define $W=\sqrt{\Delta^2+4t^2}$. The lower root is

$$E=\frac{\Delta-W}{2},$$

and the upper state lies higher by $W$. Since $\partial H/\partial\Delta$ is the projector on π*, the Hellmann–Feynman theorem gives the population

$$n=\frac{\partial E}{\partial\Delta}=\frac12\left(1-\frac{\Delta}{W}\right).$$

Likewise $\partial E/\partial t=-2c_dc_\pi$, where $c_d$ and $c_\pi$ are the positive ground-state amplitudes. Direct differentiation gives $-2t/W$, so $c_dc_\pi=t/W$.

The population responds to both parameters:

$$\frac{\partial n}{\partial\Delta}
=-\frac12\left(\frac1W-\frac{\Delta^2}{W^3}\right)
=-\frac{2t^2}{W^3},$$

$$\frac{\partial n}{\partial t}
=\frac{\Delta}{2W^2}\frac{4t}{W}
=\frac{2\Delta t}{W^3}.$$

With primes for derivatives along the stretch and $\Delta'=-g$, the chain rule yields

$$\boxed{n'=\frac{2t(gt+\Delta t')}{W^3}}.$$

## The three dipole terms

Moving a charge $-e$ from the metal to the π* centroid at $+R$ changes the dipole by $-eR$. If $\mu_f$ is the free-CO dipole,

$$\mu=\mu_f-NenR.$$

The product rule gives

$$\boxed{p=\mu_f'-NenR'-NeRn'}.$$

The terms are the free-CO response, the motion of charge already transferred, and the charge flux. Changes in the σ bond are omitted.

If the shape of π* is taken to be independent of $r$, the geometry fixes $R'$ and $t'$. A stationary CO centre of mass requires $m_C\delta z_C+m_O\delta z_O=0$, while $\delta z_O-\delta z_C=q$. Hence

$$\delta z_C=-fq,\qquad f=\frac{m_O}{m_C+m_O}.$$

Carbon approaches the metal as CO stretches. Let $d$ be the metal–carbon distance and take $t\propto e^{-\beta d}$. Since $d'=-f$, we have $t'=\beta ft$; this assumes that $t$ does not depend on $r$ at fixed $d$. If a constant share $s$ of π* lies on oxygen, its centroid is at $R=d+sr$, so $R'=s-f$.

As a check on the algebra, the metal-induced part of the dipole was computed from numerically diagonalized matrices at displaced geometries. Its derivative agreed with the last two terms to within $10^{-4}\,e$ at $t=0.3$, 1.2 and 4.0 eV, with the other parameters of the example below.

## Why the intensity can grow so much

At equal reduced mass, the intensity ratio is

$$\frac{A}{A_f}=(1+x)^2,\qquad
x=\frac{-Ne(nR'+Rn')}{\mu_f'}.$$

In the chosen direction $\mu_f'$ is negative; the B3LYP/def2-SVP calculation below gives $-0.715\,e$. The flux is also negative when $gt+\Delta t'>0$. The amplitudes then add before squaring. Even a small positive $x$ gains from the cross term $2x$, and $x=1$ gives a fourfold intensity.

The sign condition matters. If CO were bound through oxygen, the axis would run from metal to oxygen to carbon, and the free-CO derivative along it would be positive. Electron transfer toward CO on stretching would still give a negative flux. The two would first cancel, and the intensity would exceed that of free CO only if the metal-induced terms were more negative than $-2|\mu_f'|$. The values of $f$, $s$, $t$ and $R$ would also have to be redefined for that geometry.

## Vibronic interpretation

The flux can be read as intensity borrowed from the metal-to-ligand charge-transfer transition. The upper state has amplitudes $(-c_\pi,c_d)$. Using $c_d^2-c_\pi^2=\Delta/W$,

$$\langle1|H'|0\rangle
=t'(c_\pi^2-c_d^2)-gc_dc_\pi
=-\frac{gt+\Delta t'}{W}\equiv-V.$$

To first order, displacement adds $+(Vq/W)|1\rangle$ to the ground state. The π* amplitude becomes $c_\pi+c_dVq/W$, and therefore

$$n'=2c_\pi c_d\frac{V}{W}=\frac{2tV}{W^2},$$

which is the boxed expression for $n'$.

The same coupling softens the CO bond. For linear $\Delta(r)$, second-order perturbation theory gives the electronic contribution to the force constant along the local stretch, on which $d$ changes together with $r$,

$$k_{\rm el}=-\frac{2NV^2}{W}-\frac{2Nt\,t''}{W}.$$

The first part is the response of the electrons; the second comes from the curvature of the coupling, $t''=(\beta f)^2t$. Thus charge flux and part of the frequency lowering have a common origin, but they are not proportional to each other for arbitrary changes of parameters: the first contains $tV/W^2$ and the second $V^2/W$.

## Strong coupling

Stronger mixing does not increase the flux indefinitely. At constant $t$ along the stretch, $n'=2gt^2/W^3$. At fixed $\Delta$ and $g$, setting the derivative with respect to $t^2$ to zero gives

$$(\Delta^2+4t^2)-6t^2=0,\qquad t=\frac{\Delta}{\sqrt2}.$$

There $W=\sqrt3\,\Delta$, and

$$n'_{\max}=\frac{g}{3\sqrt3\,\Delta}.$$

For $t\gg\Delta$, $n'\simeq g/(4t)$: the electron is already shared almost equally, and a change in the gap moves little charge. If instead $t'=\beta ft$, the numerator becomes $2t^2(g+\beta f\Delta)$. The maximum stays at the same $t$, with $g$ replaced by $g+\beta f\Delta$ in its height.

## A molecular check of the mechanism

The model assigns the enhancement to π electrons. This was examined with B3LYP/def2-SVP calculations on free CO and linear singlet NiCO. Both have a CO length of 1.14 Å and the same atomic displacements; the Ni–C length is 1.70 Å and Ni is fixed. These are chosen, not optimized, geometries.

The dipole derivative changes from $-0.715\,e$ to $-2.593\,e$, so the local-stretch intensity rises from 73 to 956 km/mol, a factor of 13. Of the added derivative, π electrons supply $-1.916\,e$ and all other electrons $+0.038\,e$. The π response therefore dominates at this level of theory. The division does not separate transfer between metal and CO from polarization within each fragment, and the small remainder may contain larger cancelling terms.

The calculation uses an approximate functional and a small basis, and it omits relativistic effects. The digits are not converged: for free CO, def2-TZVP gives $-0.739\,e$ (78 km/mol), so ratios to free CO carry an uncertainty of at least that size. The basis dependence of the NiCO values has not been sized. It supports the sign of the effect and its origin in the π electrons, but does not replace a measured intensity.

## Worked example

The free-CO calculation supplies $\mu_f'=-0.715\,e$ and the fall of the Kohn–Sham π* level, $g=10.63$ eV/Å. The other inputs are $\Delta=5.0$ eV, $t=1.2$ eV, $\beta=1.5$ Å⁻¹, $d=2.06$ Å and $s=0.3$. At $r=1.14$ Å,

$$R=2.06+0.3(1.14)=2.402\ \text{Å},\qquad R'=0.3-0.5714=-0.2714.$$

The coupling derivative is $t'=1.5(0.5714)(1.2)=1.028$ eV/Å. Next,

$$W=\sqrt{5.0^2+4(1.2)^2}=5.546\ \text{eV},\qquad
n=\frac12\left(1-\frac{5.0}{5.546}\right)=0.0492.$$

Back-donation totals $4n=0.197$ electrons. The population derivative is

$$n'=\frac{2(1.2)[10.63(1.2)+5.0(1.028)]}{5.546^3}
=0.252\ \text{Å}^{-1}.$$

The falling gap supplies 0.179 Å⁻¹ of this and the assumed growth of the coupling 0.072 Å⁻¹. In units of $e$, the metal-induced terms are

$$-4(0.0492)(-0.2714)=+0.053,$$
$$-4(2.402)(0.252)\simeq-2.42.$$

The static charge slightly reduces the slope; the enhancement comes from the flux. The total is

$$p=-0.715+0.053-2.42\simeq-3.08\,e=-14.8\ \text{D/Å}.$$

With $m=6.856$ u,

$$A=974.9\frac{3.08^2}{6.856}\simeq1350\ \text{km/mol},$$

or 19 times the free-CO value.

The inputs $\beta$ and $s$ are assumed values. The overlap of a free-atom W 5d orbital with the B3LYP/def2-SVP π* orbital decays with only about 0.8 Å⁻¹, and it hardly changes along the local stretch, because π* itself changes with $r$. Overlap is only a proxy for $t$, but the growth of the coupling is therefore uncertain; with $t'=0$ the example gives $p\simeq-2.39\,e$ and about 810 km/mol, 11 times free CO. The centroid of the same π* orbital lies at 2.28 Å with slope $-0.13$, which would change $p$ by about 3%.

With all other inputs fixed and $t'=\beta ft$, couplings of 0.4, 0.8, 1.2 and 1.6 eV give 160, 545, 1349 and 2433 km/mol. These couplings lie below $t=3.54$ eV, where the flux is largest, so the flux is still rising.

The vibronic coupling is $V=3.23$ eV/Å. Along the local stretch, the response term lowers the force constant by 241 N/m and the coupling curvature by another 24 N/m. This path also shortens the metal–carbon bond. In terms of $r$ and $d$ separately, the electronic contributions are $k_{rr}=-122$, $k_{rd}=+86$ and $k_{dd}=-136$ N/m, which combine as $k_{rr}-2fk_{rd}+f^2k_{dd}=-265$ N/m. At fixed metal–carbon distance the response term therefore lowers the CO force constant by 122 N/m. Two omitted terms are of similar size. The Kohn–Sham π* level is not linear in $r$: its curvature of about 18 eV/Å² adds $Nn\Delta''\simeq+57$ N/m. The force $Nng$ lengthens the bond by about 0.018 Å, and the anharmonicity of free CO turns this into a change of about $-240$ N/m. The response term is thus only one part of the softening.

## Effects outside the two-state model

**Electron repulsion.** Charge arriving on CO raises π*. Suppose that the gap rises by $U$ per transferred electron, measured from the equilibrium population. With $\chi=2t^2/W^3$, the corrected derivative obeys

$$n'_U=n'-\chi UNn'_U,\qquad
n'_U=\frac{n'}{1+NU\chi}.$$

An assumed $U=4$ eV multiplies the flux by 0.787. This value is of the order of the bare π* repulsion in free CO, about 9.5 eV at the B3LYP/def2-SVP level, less the attraction $e^2/(4\pi\epsilon_0R)\simeq6$ eV to the charge left on the metal.

**Shared d orbitals.** In an octahedral hexacarbonyl, each dπ orbital couples to four π* orbitals. Their symmetric combination couples to d with strength $2t$, so $W_4=\sqrt{\Delta^2+16t^2}$ and the total ligand population is $P=(1-\Delta/W_4)/2$. Each ligand amplitude is $c_L=\sqrt{P/4}$, and the metal amplitude is $c_M=\sqrt{1-P}$.

Now stretch one CO by $q$ and shorten its trans partner by $q$. This mixes the ground state with $|a\rangle=(|+\rangle-|-\rangle)/\sqrt2$, which lies at energy $\Delta$, through

$$\langle a|H'|0\rangle=-\sqrt2(gc_L+t'c_M).$$

The energy separation is $G=(\Delta+W_4)/2$. The first-order admixture changes the two ligand populations by equal and opposite amounts, and the derivative per CO is

$$n'_4=\frac{2c_L(gc_L+t'c_M)}{G}.$$

For the example this is 0.730 of the isolated-pair result.

**Mode mixing.** A W–C–O chain with rough force constants of 1700 N/m for CO and 220 N/m for W–C changes $f$ from 0.571 to 0.592. The intensity becomes 1366 km/mol, about 1% above the local-stretch value. Adding the CO/W–C interaction constant of 86 N/m implied by the model gives $f=0.578$ and 1356 km/mol instead; the effect is small either way.

Multiplying the flux by both reduction factors gives $p=-2.05\,e$ and $A\simeq600$ km/mol, 8 times free CO. The product is a crude estimate, since repulsion and orbital sharing affect one another. Solving the shared-orbital model self-consistently, with the same $U$ acting on each CO and with the shared population in the static term, raises the repulsion factor to 0.84 and gives $p=-2.17\,e$ and $A\simeq670$ km/mol, 9 times free CO.

## Comparison with tungsten hexacarbonyl

The parameters are rough values meant for the regime of tungsten hexacarbonyl, a precursor for tungsten deposition. In its infrared-active stretch along one axis, one CO bond lengthens while its trans partner shortens. The normalized coordinate $(q_1-q_2)/\sqrt2$ has derivative $\sqrt2\,p$ and intensity $2A$. Three equivalent axes give $6A$, so $A$ is the average intensity per carbonyl. The shared-orbital estimate is more relevant here than the isolated pair, because each dπ orbital of the complex couples to four carbonyls. Repulsion and orbital sharing together lower the model intensity from about 1350 to about 670 km/mol per carbonyl for $U=4$ eV; values of $U$ from 2 to 8 eV give about 750 to 550 km/mol.

This remains a model estimate, and it is not compared here with a measured or computed intensity of the complex. The slope $g$ is a Kohn–Sham orbital slope in free CO, not a measured property of the complex. At fixed $t$ and $\Delta$, the gap-driven flux is proportional to $g$; lowering $g$ by one quarter would reduce the uncorrected flux by about $0.43\,e$. The neglected overlap is not small: a free-atom W 5d orbital and π* overlap by about 0.27 at 2.06 Å, and the dipole matrix element between the orthogonalized pair adds roughly $-0.3\,e$ to the isolated-pair slope. The σ response and the effect of anharmonicity on the intensity have not been sized for this molecule. For quantitative intensities, the dipole derivative should be computed for the full complex along its normal mode. The numerical output below gives the intermediate values for checking an implementation.

## Values computed for the example and the checks

```
CO length in both molecules: 1.14 angstrom
Ni-C length: 1.70 angstrom
CO reduced mass: 6.856 u
Carbon approach per unit stretch f: 0.5714
Intensity for slope 1 e and mass 1 u: 974.9 km/mol
B3LYP/def2-SVP reference:
 free CO dipole slope: -0.715 e = -3.44 D/angstrom
 free CO intensity: 72.7 km/mol
 fall of pi* level on stretching g: 10.63 eV/angstrom
 NiCO dipole slope: -2.593 e
 NiCO local-stretch intensity: 956 km/mol
 NiCO/free intensity ratio: 13.1
 slope added by pi electrons: -1.916 e
 slope added by other electrons: 0.038 e
Two-state example:
 N = 4; gap = 5.0 eV; t = 1.2 eV
 beta = 1.5 1/angstrom; M-C = 2.06 angstrom
 pi* share on O: 0.3; R = 2.402 angstrom
 dR/dr: -0.2714; dt/dr: 1.028 eV/angstrom
 adiabatic splitting W: 5.546 eV
 population n: 0.0492; back-donated N*n: 0.197 electrons
 n' from gap: 0.1794 1/angstrom
 n' from coupling: 0.0723 1/angstrom
 total n': 0.2517 1/angstrom
 static-charge term: 0.053 e
 charge-flux term: -2.419 e
 total dipole slope: -3.080 e = -14.80 D/angstrom
 bound CO intensity: 1349 km/mol
 bound/free intensity ratio: 18.6
 vibronic coupling V: 3.227 eV/angstrom
 response softening: -240.6 N/m
 coupling-curvature term: -24.4 N/m
 constant-t flux maximum at t: 3.54 eV
 maximum constant-t n': 0.409 1/angstrom
 scan t = 0.4 eV: slope -1.061 e, intensity 160 km/mol
 scan t = 0.8 eV: slope -1.957 e, intensity 545 km/mol
 scan t = 1.2 eV: slope -3.080 e, intensity 1349 km/mol
 scan t = 1.6 eV: slope -4.136 e, intensity 2433 km/mol
Neglected effects:
 repulsion U = 4.0 eV: flux factor 0.787
 d orbital shared by four CO: flux factor 0.730
 both factors: slope -2.052 e
 both factors: intensity 599 km/mol
 both factors: bound/free ratio 8.2
 chain force constants CO, M-C: 1700, 220 N/m
 carbon approach f in mixed mode: 0.5921
 inverse-mass factor of mixed mode: 0.9985
 mixed-mode intensity: 1366 km/mol
```
